Trap-filled limit of vertical leakage through a GaN buffer

STATEMENT

A buffer of thickness L and permittivity ε contains a uniform density N_t of acceptor-like traps, all empty before the voltage is applied. Electrons are injected at one face and collected at the other. Under the premises below, the steady leakage current is zero up to the voltage

V_TFL = q N_t L² / (2ε)

and positive above it. At this threshold the logarithmic slope d ln J / d ln V, taken from above, is infinite. This is the sense in which the steep leakage rise begins at V_TFL.

PREMISES AND CONVENTIONS

The cathode is at x = 0 and the anode at x = L. All quantities depend on x alone. The charge q is positive, so an electron carries −q. V ≥ 0 is the potential of the anode minus that of the cathode, and F = dφ/dx is the gradient of the potential φ. A positive F drives electrons towards the anode. J is the magnitude of the current density.

(a) An empty trap is neutral and a filled trap carries −q. The density of filled traps is n_t, with 0 ≤ n_t ≤ N_t. Besides trapped electrons and free electrons of density n, the buffer holds no charge: no donors, no holes, no polarisation charge.

(b) Traps capture free electrons and do not release them: ∂n_t/∂t = C n (N_t − n_t), with C > 0.

(c) Free electrons move by drift with a constant mobility μ, so J = q μ n F. Diffusion is left out.

(d) The cathode supplies electrons without limit as long as F(0) > 0. The voltage is raised from zero slowly enough for a steady state to form at each value. Injection then continues until F(0) = 0, which is the boundary condition of each steady state.

Gauss's law and the definition of the voltage give

ε dF/dx = q (n + n_t),   V = ∫₀ᴸ F dx.   (1)

The right side of the first equation is not negative, so F starts from zero and never decreases with x.

PROOF

Step 1. Without current, V cannot exceed V_TFL.

Let J = 0. Where F > 0, premise (c) gives n = 0. Where F = 0 over an interval starting at the cathode, dF/dx = 0 there, and (1) again gives n = 0. The charge is therefore trapped charge alone, and n_t ≤ N_t leads to

F(x) ≤ q N_t x / ε,

V ≤ ∫₀ᴸ (q N_t x / ε) dx = q N_t L² / (2ε) = V_TFL.

Equality requires all traps to be filled.

Step 2. Each voltage from 0 to V_TFL has a state without current.

Fill all traps between 0 and w, leave the others empty, and set n = 0. By premise (b) this state is stationary. Its field is q N_t x/ε up to x = w and stays at q N_t w/ε from there to the anode. Hence

V = q N_t w²/(2ε) + (L − w) q N_t w/ε = V_TFL [1 − (1 − w/L)²].

Solving for the root between 0 and L gives

w = L [1 − √(1 − V/V_TFL)].

As V rises from 0 to V_TFL, w rises from 0 to L.

Step 3. With current, all traps are filled.

Let J > 0. Then n and F are nonzero inside the buffer, and since F does not decrease from zero, F > 0 for x > 0. Therefore n = J/(qμF) > 0. A steady state requires C n (N_t − n_t) = 0, so n_t = N_t. Equation (1) becomes

ε dF/dx = q N_t + J/(μF),   F(0) = 0.   (2)

Introduce the dimensionless variables

s = x/L,   f = εF/(q N_t L),   j = εJ/(μ q² N_t² L),   v = V/V_TFL.

Equation (2) and the voltage integral then read

df/ds = 1 + j/f,   f(0) = 0,   v = 2 ∫₀¹ f ds.   (3)

For j > 0 the slope df/ds exceeds 1, so f > s for s > 0, and v > 2 ∫₀¹ s ds = 1. A steady state with current therefore has V > V_TFL. Together with Step 2, this shows that the steady current is zero for V ≤ V_TFL.

Step 4. Each voltage above V_TFL has one steady current.

Separating the variables in (3), ds = f df/(f + j), and integrating from the cathode gives

s = f − j ln(1 + f/j).   (4)

Differentiate (4) with respect to j at fixed s:

[f/(f + j)] ∂f/∂j = ln(1 + f/j) − f/(f + j).   (5)

With y = f/j > 0, the right side is ln(1 + y) − y/(1 + y). It vanishes at y = 0 and has the derivative y/(1 + y)² > 0, so it is positive. Thus f increases with j at each s > 0, and so does v.

The voltage follows by changing the integration variable from s to f. Write f₁ = f(1):

v = 2 ∫₀^f₁ f²/(f + j) df = f₁² − 2j f₁ + 2j² ln(1 + f₁/j).

At s = 1, (4) gives j ln(1 + f₁/j) = f₁ − 1. Inserting this yields

v = f₁² − 2j.   (6)

For the limit j → 0, use ln(1 + z) ≤ √z for z ≥ 0. Both sides vanish at z = 0, and for z > 0 their derivatives obey 1/(1 + z) ≤ 1/(2√z), because (1 − √z)² ≥ 0. Hence

1 < f₁ = 1 + j ln(1 + f₁/j) ≤ 1 + √(j f₁).

Solving this quadratic inequality for √f₁ gives √f₁ ≤ [√j + √(j + 4)]/2. The bound tends to 1, so f₁ → 1, and (6) gives v → 1.

For large j, (3) gives f df/ds = f + j > j, hence f² > 2js and v > (4/3)√(2j), which grows without bound. Since v is continuous and strictly increasing in j, it takes each value above 1 once. Every V > V_TFL therefore has one steady current, and this current is positive. By Step 1 no state without current exists there.

Step 5. The rise is steep at the threshold.

Take (5) at s = 1, multiply it by j(f₁ + j)/f₁, and replace j ln(1 + f₁/j) by f₁ − 1:

j df₁/dj = (1 + j/f₁)(f₁ − 1) − j = f₁ − 1 − j/f₁.

Differentiating (6) then gives

j dv/dj = 2f₁ (f₁ − 1 − j/f₁) − 2j = 2f₁(f₁ − 1) − 4j.

The factors between J and j and between V and v are constants, so the logarithmic slope is

d ln J / d ln V = v/(j dv/dj) = (f₁² − 2j) / [2f₁(f₁ − 1) − 4j].   (7)

As j → 0, the numerator tends to 1. The denominator is positive, because v increases with j, and tends to zero. The slope therefore tends to infinity as V approaches V_TFL from above. This completes the proof.

CONSEQUENCES

At the threshold the field rises linearly from zero at the cathode to q N_t L/ε = 2V_TFL/L at the anode. The mean field is half the anode field, which is the origin of the factor 1/2. The trapped charge per area has the magnitude q N_t L.

At fixed N_t and ε, doubling L multiplies V_TFL by four. At fixed L and ε, doubling N_t doubles it. The mobility sets the current scale above the threshold but does not enter V_TFL.

NUMERICAL ILLUSTRATION

Consider a GaN buffer on silicon with L = 4000 nm and N_t = 10¹⁶ cm⁻³. The silicon side is taken as the cathode, the c axis as normal to the layer, and V as the voltage across the GaN alone. The static relative permittivity of GaN parallel to c is 10.4 at 300 K (compiled value, Ioffe Institute), and ε is this number times the vacuum permittivity. The premises above then give

V_TFL = q N_t L²/(2ε) = 139 V.

At this voltage the filled traps hold 4.00 × 10¹² electrons per cm², and the field at the anode is 6.96 × 10⁵ V/cm.

For a point above the threshold, choose the dimensionless current j = 0.01. Equation (4) at s = 1 gives f₁ = 1.047. Equation (6) places this current at V = 150 V, where (7) gives a logarithmic slope of 18.7.